# Ewald summation of Madelung constants for 2H, 3C and 4H stackings: a numerical check

```python
"""Madelung constants of ideal SiC stackings 2H, 3C, 4H.

Result under test: with E = -M Z^2/b per Si-C pair (b = bond length, zero
macroscopic field), M(2H) > M(4H) > M(3C); 4H lies at the fraction
1/2 + delta of the way from 2H to 3C, delta ~ exp(-G1 d)/2.
Algebra in atomic units with lattice constant a = 1:
d = layer height, w = height of C above Si in one layer, b = bond length,
G1 = shortest lateral reciprocal vector, J_m = energy of equal minus unequal
lateral sites for layers m apart, f_m = fraction of layers with equal sites.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import erfc

A1 = np.array([1.0, 0.0, 0.0])
A2 = np.array([0.5, np.sqrt(3) / 2, 0.0])
SITE = (A1 + A2) / 3
D = np.sqrt(2 / 3)
W = 0.75 * D
BOND = np.sqrt(3 / 8)
AREA = np.sqrt(3) / 2
STACKS = {"2H": [0, 1], "3C": [0, 1, 2], "4H": [0, 1, 2, 1],
          "6H": [0, 1, 2, 0, 2, 1], "7-layer": [0, 1, 2, 0, 1, 0, 2]}


def build(stack, w=W, x=0.0):
    """Cell, positions, charges; x = electrons placed at each bond centre."""
    n_lay = len(stack)
    cell = np.array([A1, A2, [0, 0, n_lay * D]])
    pos, charge = [], []
    for n, s in enumerate(stack):
        lateral = s * SITE
        pos += [lateral + [0, 0, n * D], lateral + [0, 0, n * D + w]]
        charge += [1 + 2 * x, -1 + 2 * x]
        if x:
            step = (stack[(n + 1) % n_lay] - s) % 3
            sign = 1 if step == 1 else -1
            pos.append(lateral + [0, 0, n * D + w / 2])
            for vec in (SITE, SITE - A1, SITE - A2):
                pos.append(lateral + sign * vec / 2
                           + [0, 0, n * D + (w + D) / 2])
            charge += [-x] * 4
    return cell, np.array(pos), np.array(charge)


def lattice_points(rows, reach, pad):
    """All integer combinations of rows that can lie within reach."""
    inv = np.linalg.inv(rows)
    lim = np.ceil(reach * np.linalg.norm(inv, axis=0)).astype(int) + pad
    axes = [np.arange(-k, k + 1) for k in lim]
    grid = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    return grid @ rows


def ewald(cell, pos, charge, alpha=2.5):
    """Energy per cell with zero macroscopic field."""
    volume = abs(np.linalg.det(cell))
    shifts = lattice_points(cell, 6.5 / alpha, 2)
    real = 0.0
    for p, q in zip(pos, charge):
        r = np.linalg.norm(pos[:, None] - p + shifts[None], axis=2)
        r[r < 1e-9] = np.inf
        real += 0.5 * q * np.sum(charge[:, None] * erfc(alpha * r) / r)
    recip = 2 * np.pi * np.linalg.inv(cell).T
    g = lattice_points(recip, 13 * alpha, 0)
    g2 = np.sum(g * g, axis=1)
    g, g2 = g[g2 > 1e-9], g2[g2 > 1e-9]
    s = np.exp(1j * g @ pos.T) @ charge
    long = 2 * np.pi / volume * np.sum(
        np.abs(s) ** 2 * np.exp(-g2 / (4 * alpha**2)) / g2)
    return real + long - alpha / np.sqrt(np.pi) * np.sum(charge**2)


def direct(cell, pos, charge, radius=12.0):
    """Plain pair sum, cut smoothly by exp(-(r/radius)^8)."""
    shifts = lattice_points(cell, 1.57 * radius, 2)
    total = 0.0
    for p, q in zip(pos, charge):
        for p2, q2 in zip(pos, charge):
            r2 = np.sum((shifts + p2 - p) ** 2, axis=1)
            r2 = r2[r2 > 1e-12]
            cut = np.exp(-np.minimum((r2 / radius**2) ** 4, 700))
            total += 0.5 * q * q2 * np.sum(cut / np.sqrt(r2))
    return total


def energy(stack, **kw):
    return ewald(*build(stack, **kw)) / len(stack)


# lateral reciprocal vectors, and 1 - cos(G.Delta) between unequal sites
G1 = 4 * np.pi / np.sqrt(3)
N1, N2 = np.meshgrid(np.arange(-5, 6), np.arange(-5, 6))
keep = (N1 != 0) | (N2 != 0)
N1, N2 = N1[keep], N2[keep]
GLAT = G1 * np.sqrt(N1**2 + N2**2 - N1 * N2)
CONTRAST = 1 - np.cos(2 * np.pi * (N1 + N2) / 3)


def coupling(m):
    return -8 * np.pi / AREA * np.sum(
        CONTRAST / GLAT * np.exp(-GLAT * m * D) * np.sinh(GLAT * W / 2) ** 2)


def coupling_slope(m):
    return -4 * np.pi / AREA * np.sum(
        CONTRAST * np.exp(-GLAT * m * D) * np.sinh(GLAT * W))


def equal_fraction(stack, m):
    s = np.array(stack)
    return np.mean(s == np.roll(s, -m))


M_RANGE = range(2, 14)
J = {m: coupling(m) for m in M_RANGE}


def layer_energy(stack):
    return sum(J[m] * equal_fraction(stack, m) for m in M_RANGE)


# geometry: four nearest neighbours at the bond length, opposite charge
for name in STACKS:
    cell, pos, charge = build(STACKS[name])
    shifts = lattice_points(cell, 2.0, 2)
    for p, q in zip(pos, charge):
        r = np.linalg.norm(pos[:, None] - p + shifts[None], axis=2)
        near = (r > 1e-9) & (r < BOND + 1e-9)
        assert near.sum() == 4 and abs(r[near] - BOND).max() < 1e-12
        assert np.all(charge[np.where(near)[0]] == -q)

# Ewald sums: splitting independence and the smoothly cut direct sum
E = {name: energy(s) for name, s in STACKS.items()}
MAD = {name: -BOND * e for name, e in E.items()}
split_error, direct_error = 0.0, 0.0
direct_mad = {}
for name in ("2H", "3C", "4H"):
    system = build(STACKS[name])
    n_lay = len(STACKS[name])
    for alpha in (1.8, 3.5):
        change = abs(ewald(*system, alpha=alpha) / n_lay - E[name])
        split_error = max(split_error, change)
    direct_mad[name] = -BOND * direct(*system) / n_lay
    direct_error = max(direct_error, abs(direct_mad[name] - MAD[name]))
assert split_error < 1e-10
assert direct_error < 1e-8

# layer law against Ewald differences, also for 6H and an irregular stacking
layer_error = max(abs((E[k] - E["3C"]) - (layer_energy(STACKS[k])
                  - layer_energy(STACKS["3C"]))) for k in STACKS)
assert layer_error < 1e-10

# order and position of 4H
assert MAD["2H"] > MAD["4H"] > MAD["3C"]
gap = MAD["2H"] - MAD["3C"]
fraction = (MAD["2H"] - MAD["4H"]) / gap
delta_estimate = np.exp(-G1 * D) / 2
assert abs((fraction - 0.5) / delta_estimate - 1) < 0.01

# 2H is lowest: the sufficient bound, and a scan of all short stackings
odd_sum = sum((m - 1) * abs(J[m]) for m in M_RANGE if m % 2)
assert all(J[m] < 0 for m in M_RANGE) and odd_sum < abs(J[2])
low, high = layer_energy(STACKS["2H"]), layer_energy(STACKS["3C"])
scanned = 0
for period in range(2, 11):
    for steps in itertools.product((1, -1), repeat=period):
        if sum(steps) % 3:
            continue
        stack = np.concatenate([[0], np.cumsum(steps)[:-1]]) % 3
        scanned += 1
        f2 = equal_fraction(stack, 2)
        for m in (3, 5, 7, 9):
            assert equal_fraction(stack, m) <= (m - 1) * (1 - f2) + 1e-12
        e = layer_energy(stack)
        assert e > low + 1e-9 or f2 == 1
        assert e < high - 1e-9 or f2 == 0

# force on the C sublattice and slope with c/a at fixed volume
h = 1e-4


def carbon_force(stack):
    return -(energy(stack, w=W + h) - energy(stack, w=W - h)) / (2 * h)


def strain_slope(stack):
    cell, pos, charge = build(stack)
    value = []
    for eta in (h, -h):
        scale = np.exp(np.array([-eta / 3, -eta / 3, 2 * eta / 3]))
        value.append(ewald(cell * scale, pos * scale, charge) / len(stack))
    return (value[0] - value[1]) / (2 * h)


force = carbon_force(STACKS["2H"])
slope = strain_slope(STACKS["2H"])
assert abs(carbon_force(STACKS["3C"])) < 2e-6
assert abs(strain_slope(STACKS["3C"])) < 2e-6
force_formula = -sum(coupling_slope(m) * (equal_fraction(STACKS["2H"], m)
                     - equal_fraction(STACKS["3C"], m)) for m in M_RANGE)
assert abs(force - force_formula) < 2e-6

# bond charges: energies are quadratic in x; one case by direct summation
bond_system = build(STACKS["2H"], x=0.5)
assert abs(bond_system[2].sum()) < 1e-12
bond_error = abs(direct(*bond_system) - ewald(*bond_system)) / 2
assert bond_error < 1e-7
x_list = [0.0, 0.1, 0.25, 0.5, 1.0]
bond_e = {k: np.array([energy(STACKS[k], x=x) for x in x_list])
          for k in ("2H", "3C", "4H")}

# worked example: rough typical values for SiC, model charge Z = 1
a_len, eps_inf, e_to, shear_gpa, temp = 3.08, 6.5, 0.098, 190.0, 2500.0
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e10      # eV angstrom
unit = coul / a_len                                      # eV
mev = 1000 * unit
vol = AREA * D * a_len**3
force_ev = force * coul / a_len**2
e_pol = (eps_inf - 1) * vol * force_ev**2 / (8 * np.pi * coul)
mass = 28.085 * 12.011 / (28.085 + 12.011) * const.atomic_mass
omega = e_to * const.e / const.hbar
stiff = mass * omega**2 / const.e * 1e-20                # eV/angstrom^2
shear = shear_gpa * 1e9 / const.e * 1e-30 * vol          # eV per pair
slope_ev = slope * unit
kt = const.k * temp / const.e
d42 = (E["4H"] - E["2H"]) * mev
d32 = (E["3C"] - E["2H"]) * mev

print(f"a = {a_len} A, bond b = {BOND*a_len:.4f} A, d = {D*a_len:.4f} A")
print(f"volume per pair = {vol:.3f} A^3, model charge Z = 1 e")
print(f"e^2/b = {coul/(BOND*a_len):.4f} eV")
for k in ("2H", "4H", "6H", "3C"):
    print(f"M({k}) = {MAD[k]:.8f}, E = {E[k]*unit:.5f} eV per pair")
for k in ("2H", "4H", "3C"):
    print(f"M({k}) by direct sum = {direct_mad[k]:.8f}")
print(f"largest change with splitting (E a/e^2) = {split_error:.1e}")
print(f"largest direct-Ewald difference in M = {direct_error:.1e}")
print(f"largest layer-law error (E a/e^2) = {layer_error:.1e}")
print(f"M(2H)-M(3C) = {gap:.8f}")
print(f"M(4H)-mean of 2H and 3C = "
      f"{MAD['4H']-(MAD['2H']+MAD['3C'])/2:.3e}")
print(f"4H position from 2H (0) to 3C (1) = {fraction:.6f}")
print(f"G1*d = {G1*D:.4f}, exp(-G1 d)/2 = {delta_estimate:.6f}")
for m in (2, 3, 4):
    print(f"J_{m} = {J[m]:.4e} e^2/a = {J[m]*mev:.3e} meV")
print(f"sum over odd m of (m-1)|J_m|/|J_2| = {odd_sum/abs(J[2]):.5f}")
print(f"stackings scanned, periods 2 to 10 = {scanned}")
print(f"E(4H)-E(2H) = {d42:.3f} meV per pair")
print(f"E(3C)-E(2H) = {d32:.3f} meV per pair")
for z in (0.5, 2.0):
    print(f"E(3C)-E(2H) for Z = {z} : {z*z*d32:.2f} meV per pair")
print("Neglected effects, 2H, rough inputs:")
print(f"eps_inf = {eps_inf}, TO energy = {e_to} eV, shear = {shear_gpa} GPa")
print(f"force on C along +c in 2H = {force_ev:.5f} eV/A")
print(f"electronic polarization gain = {1000*e_pol:.3f} meV per pair")
print(f"optical force constant = {stiff:.2f} eV/A^2")
print(f"C-Si shift = {force_ev/stiff:.5f} A, "
      f"gain = {500*force_ev**2/stiff:.4f} meV")
print(f"slope dE/dln(c/a) in 2H = {slope_ev:.5f} eV per pair")
print(f"relative c/a change = {-0.75*slope_ev/shear:.6f}, "
      f"gain = {375*slope_ev**2/shear:.4f} meV")
print(f"kT at {temp:.0f} K = {1000*kt:.2f} meV")
print(f"mean ln-frequency shift offsetting 4H-2H = {d42/(6000*kt):.5f}")
print("Bond charge x (e per bond): E(4H)-E(2H), E(3C)-E(2H) in meV")
for i, x in enumerate(x_list):
    print(f"x = {x:.2f} : {(bond_e['4H'][i]-bond_e['2H'][i])*mev:.2f}, "
          f"{(bond_e['3C'][i]-bond_e['2H'][i])*mev:.2f}")
for k in ("4H", "3C"):
    poly = np.polyfit(x_list, (bond_e[k] - bond_e["2H"]) * mev, 2)
    roots = [r.real for r in np.roots(poly)
             if abs(r.imag) < 1e-9 and 0 < r.real < 2]
    text = ", ".join(f"{r:.4f}" for r in sorted(roots)) or "none"
    print(f"x where E({k}) = E(2H), between 0 and 2 e: {text}")
print("all tests passed")
```

Printed output:

```
a = 3.08 A, bond b = 1.8861 A, d = 2.5148 A
volume per pair = 20.660 A^3, model charge Z = 1 e
e^2/b = 7.6346 eV
M(2H) = 1.64132163, E = -12.53081 eV per pair
M(4H) = 1.63968397, E = -12.51831 eV per pair
M(6H) = 1.63914099, E = -12.51416 eV per pair
M(3C) = 1.63805505, E = -12.50587 eV per pair
M(2H) by direct sum = 1.64132163
M(4H) by direct sum = 1.63968397
M(3C) by direct sum = 1.63805505
largest change with splitting (E a/e^2) = 4.4e-16
largest direct-Ewald difference in M = 1.4e-10
largest layer-law error (E a/e^2) = 5.9e-16
M(2H)-M(3C) = 0.00326657
M(4H)-mean of 2H and 3C = -4.367e-06
4H position from 2H (0) to 3C (1) = 0.501337
G1*d = 5.9238, exp(-G1 d)/2 = 0.001337
J_2 = -5.3486e-03 e^2/a = -2.501e+01 meV
J_3 = -1.4302e-05 e^2/a = -6.687e-02 meV
J_4 = -3.8257e-08 e^2/a = -1.789e-04 meV
sum over odd m of (m-1)|J_m|/|J_2| = 0.00535
stackings scanned, periods 2 to 10 = 682
E(4H)-E(2H) = 12.503 meV per pair
E(3C)-E(2H) = 24.939 meV per pair
E(3C)-E(2H) for Z = 0.5 : 6.23 meV per pair
E(3C)-E(2H) for Z = 2.0 : 99.76 meV per pair
Neglected effects, 2H, rough inputs:
eps_inf = 6.5, TO energy = 0.098 eV, shear = 190.0 GPa
force on C along +c in 2H = 0.06016 eV/A
electronic polarization gain = 1.136 meV per pair
optical force constant = 19.33 eV/A^2
C-Si shift = 0.00311 A, gain = 0.0936 meV
slope dE/dln(c/a) in 2H = 0.17338 eV per pair
relative c/a change = -0.005307, gain = 0.4601 meV
kT at 2500 K = 215.43 meV
mean ln-frequency shift offsetting 4H-2H = 0.00967
Bond charge x (e per bond): E(4H)-E(2H), E(3C)-E(2H) in meV
x = 0.00 : 12.50, 24.94
x = 0.10 : 12.49, 24.91
x = 0.25 : 12.42, 24.77
x = 0.50 : 12.17, 24.27
x = 1.00 : 11.15, 22.25
x where E(4H) = E(2H), between 0 and 2 e: none
x where E(3C) = E(2H), between 0 and 2 e: none
all tests passed
```
